\section*{Problem 1: From the anisotropy to $D/\mu$}

\textbf{Lecturer:} Electrons of charge $-e$ and mass $m$ move in a gas of number density $N$. Their speed distribution is nearly isotropic, so the two-term form holds:
\begin{equation}
f(\mathbf r,\mathbf v)=f_0(\mathbf r,v)+\frac{\mathbf v}{v}\cdot\mathbf f_1(\mathbf r,v).
\end{equation}
The momentum-transfer cross section is $\sigma_m$, and the collision frequency is $\nu_m=N\sigma_m v$. The density $n$ varies across the field, while the shape of $f_0$ is the same everywhere. Find $eD/\mu$ as a ratio of two energy integrals.

\textbf{Student:} Isn't that just $k_BT_e$, by the Einstein relation?

\textbf{Lecturer:} A Maxwellian would guarantee the Einstein relation, and I haven't granted you one. Start from the flux.

\subsection*{Solution 1}

\textbf{Student:} Then I need $\mathbf f_1$. In steady state the first angular moment of the Boltzmann equation is
\begin{equation}
v\nabla f_0-\frac{e\mathbf E}{m}\frac{\partial f_0}{\partial v}=-\nu_m\mathbf f_1 .
\end{equation}

\textbf{Lecturer:} Good. The angular average of $\cos^2\theta$ is $1/3$, so the particle flux is
\begin{equation}
\boldsymbol\Gamma=\frac{4\pi}{3}\int_0^\infty v^3\,\mathbf f_1\,dv=-D\nabla n-\mu n\mathbf E .
\end{equation}
Put $f_0=n(\mathbf r)F_0(v)$ and read off both coefficients.

\textbf{Student:} The gradient term gives $D$, and the field term gives $\mu$:
\begin{equation}
D=\frac{4\pi}{3}\int_0^\infty\frac{v^4}{\nu_m}F_0\,dv,\qquad
\mu=-\frac{4\pi e}{3m}\int_0^\infty\frac{v^3}{\nu_m}\frac{dF_0}{dv}\,dv .
\end{equation}
Why does the mobility carry a minus sign? I expected a positive number.

\textbf{Lecturer:} It is positive when $F_0$ falls with speed. The minus sign cancels the negative slope. Now go to the kinetic energy $\varepsilon=mv^2/2$.

\textbf{Student:} With $v\,dv=d\varepsilon/m$ and $v^2=2\varepsilon/m$, both $D$ and $\mu/e$ acquire the same prefactor, $8\pi/(3m^2N)$. It cancels:
\begin{equation}
\frac{eD}{\mu}=\frac{\displaystyle\int_0^\infty\frac{\varepsilon}{\sigma_m}f_0\,d\varepsilon}{\displaystyle-\int_0^\infty\frac{\varepsilon}{\sigma_m}f_0'\,d\varepsilon},\qquad f_0'=\frac{df_0}{d\varepsilon}.
\label{ratio}
\end{equation}

\textbf{Lecturer:} This is the characteristic energy. The normalisation of $f_0$ cancels, and so does any constant factor in $\sigma_m$. Since the gradient lies across the field, $D$ is the transverse diffusion coefficient.

\section*{Problem 2: Two routes to two thirds}

\textbf{Lecturer:} The mean energy is
\begin{equation}
\langle\varepsilon\rangle=\frac{\int_0^\infty\varepsilon^{3/2}f_0\,d\varepsilon}{\int_0^\infty\varepsilon^{1/2}f_0\,d\varepsilon}.
\label{mean}
\end{equation}
Show that $eD/\mu=\tfrac23\langle\varepsilon\rangle$ in two cases: (a) $f_0$ is Maxwellian and $\sigma_m(\varepsilon)$ is arbitrary; (b) $\nu_m$ is constant and $f_0$ is arbitrary. Assume that the integrals converge and that the boundary terms vanish.

\subsection*{Solution 2}

\textbf{Student:} For (a), $f_0\propto e^{-\varepsilon/k_BT_e}$ gives $-f_0'=f_0/k_BT_e$. The two integrals in \eqref{ratio} then differ by the factor $k_BT_e$, whatever $\sigma_m$ does. Equation \eqref{mean} gives $\langle\varepsilon\rangle=\tfrac32k_BT_e$. So
\begin{equation}
\frac{eD}{\mu}=k_BT_e=\frac23\langle\varepsilon\rangle .
\end{equation}
But in (b) you give me no distribution at all. How can the answer be fixed?

\textbf{Lecturer:} Look at the weight. Constant $\nu_m$ means $\sigma_m\propto\varepsilon^{-1/2}$, so $\varepsilon/\sigma_m\propto\varepsilon^{3/2}$. Integrate the denominator by parts.

\textbf{Student:} That gives
\begin{equation}
-\int_0^\infty\varepsilon^{3/2}f_0'\,d\varepsilon=\frac32\int_0^\infty\varepsilon^{1/2}f_0\,d\varepsilon .
\end{equation}
The right side is the normalisation integral times $\tfrac32$, and the numerator is the mean-energy integral. The ratio is $\tfrac23\langle\varepsilon\rangle$ again.

\textbf{Lecturer:} So finding two thirds doesn't establish a Maxwellian. Case (b) gives the same value for every admissible shape.

\section*{Problem 3: Constant cross section, Druyvesteyn shape}

\textbf{Lecturer:} Now drop both protections. Take $\sigma_m$ constant and $f_0\propto\exp(-\varepsilon^2/\varepsilon_0^2)$, where $\varepsilon_0$ is an energy scale. Find $eD/\mu$ in terms of $\varepsilon_0$ and of $\langle\varepsilon\rangle$.

\textbf{Student:} Can't I define $k_BT_e=\tfrac23\langle\varepsilon\rangle$ and carry on?

\textbf{Lecturer:} You may define it. Whether it equals $eD/\mu$ is what you're about to calculate.

\subsection*{Solution 3}

\textbf{Student:} The constant $\sigma_m$ cancels. Integration by parts turns the denominator into $\int f_0\,d\varepsilon$:
\begin{equation}
\frac{eD}{\mu}=\frac{\int_0^\infty\varepsilon f_0\,d\varepsilon}{\int_0^\infty f_0\,d\varepsilon}
=\frac{\varepsilon_0^2/2}{\sqrt\pi\,\varepsilon_0/2}=\frac{\varepsilon_0}{\sqrt\pi}.
\label{constsig}
\end{equation}
For the mean I substitute $t=\varepsilon^2/\varepsilon_0^2$ and get gamma functions:
\begin{equation}
\langle\varepsilon\rangle=\varepsilon_0\frac{\Gamma(5/4)}{\Gamma(3/4)},\qquad
\frac{eD}{\mu}=\frac{\Gamma(3/4)}{\sqrt\pi\,\Gamma(5/4)}\langle\varepsilon\rangle .
\end{equation}

\textbf{Lecturer:} Numerically, $\langle\varepsilon\rangle=0.740\,\varepsilon_0$ and $eD/\mu=0.763\,\langle\varepsilon\rangle$. Your shortcut would be low by 12.6 percent.

\textbf{Student:} I accept the integral, but what does it mean? At the same mean energy, why does the shape matter?

\textbf{Lecturer:} Translate \eqref{constsig} into speed averages. The number of electrons in $d\varepsilon$ is proportional to $\varepsilon^{1/2}f_0\,d\varepsilon$. Hence $\int\varepsilon f_0\,d\varepsilon$ measures $\langle v\rangle$, and $\int f_0\,d\varepsilon$ measures $\langle1/v\rangle$. With the factors of $m$ restored,
\begin{equation}
\frac{eD}{\mu}=\frac m2\,\frac{\langle v\rangle}{\langle1/v\rangle}\qquad(\sigma_m\ \text{constant}).
\label{speed}
\end{equation}
At constant $\sigma_m$, diffusion weights each electron by $v$, and mobility weights it by $1/v$.

\textbf{Student:} Is there a ceiling?

\textbf{Lecturer:} Yes. The Cauchy--Schwarz inequality gives $\langle1/v\rangle\ge1/\langle v\rangle$ and $\langle v\rangle^2\le\langle v^2\rangle$. Together with \eqref{speed} they give $eD/\mu\le\langle\varepsilon\rangle$. The Druyvesteyn value respects that bound.

\section*{Problem 4: A hard cut in the tail}

\textbf{Lecturer:} Keep $\sigma_m$ constant, in a spatially uniform, steady swarm. Below an energy $\varepsilon_c$ electrons exchange no energy with the gas. At $\varepsilon_c$ each electron loses all its energy to molecular vibration and restarts at $\varepsilon=0$. Find $f_0$, $eD/\mu$ and $\langle\varepsilon\rangle$.

\textbf{Student:} One vibrational event takes everything? That sounds like a whole ladder of quanta rolled into one.

\textbf{Lecturer:} It is a premise of the model: the return to zero energy stands for the entire loss. The results belong to that premise.

\subsection*{Solution 4}

\textbf{Lecturer:} We need the isotropic part of the Boltzmann equation. The field feeds it through $\mathbf f_1$. Without density gradients, Problem 1 gives $\mathbf f_1=(e\mathbf E/m\nu_m)\,\partial f_0/\partial v$, and the angular average leaves the heating rate
\begin{equation}
\left.\frac{\partial f_0}{\partial t}\right|_{E}=\frac{e^2E^2}{3m^2v^2}\frac{d}{dv}\!\left(\frac{v^2}{\nu_m}\frac{df_0}{dv}\right)
=\frac{2e^2E^2}{3mvN}\frac{d}{d\varepsilon}\!\left(\frac{\varepsilon}{\sigma_m}f_0'\right).
\label{heat}
\end{equation}

\textbf{Student:} Between zero and $\varepsilon_c$ nothing else acts, so the bracket is constant. With constant $\sigma_m$, $\varepsilon f_0'=-C$. At the cut the electrons are removed, so $f_0(\varepsilon_c)=0$:
\begin{equation}
f_0=C\ln\frac{\varepsilon_c}{\varepsilon},\qquad 0<\varepsilon<\varepsilon_c .
\end{equation}
That diverges at $\varepsilon=0$. Surely something broke?

\textbf{Lecturer:} The restarted electrons enter there, and $C$ is proportional to their current up the energy axis. The number per unit energy is proportional to $\varepsilon^{1/2}f_0$, which tends to zero. All the integrals converge.

\textbf{Student:} Then \eqref{constsig} and \eqref{mean} give
\begin{equation}
\frac{eD}{\mu}=\frac{C\varepsilon_c^2/4}{C\varepsilon_c}=\frac{\varepsilon_c}{4},\qquad
\langle\varepsilon\rangle=\frac{4/25}{4/9}\,\varepsilon_c=\frac{9}{25}\,\varepsilon_c .
\end{equation}
The ratio is $25/36$, while two thirds is $24/36$. And where did the field go?

\textbf{Lecturer:} A stronger field drives electrons to the cut faster, but it raises the current without changing the shape. One way to get a field dependence is to let electrons pass the cut.

\section*{Problem 5: A soft vibrational cut}

\textbf{Lecturer:} Replace the wall by a loss cross section $\sigma_v$, zero below $\varepsilon_c$ and constant above it. Each loss event still returns the electron to $\varepsilon=0$. The constant $\sigma_m$ includes the momentum transfer of these events. Find $f_0$ and $eD/\mu$.

\subsection*{Solution 5}

\textbf{Student:} Above $\varepsilon_c$ the heating rate \eqref{heat} must balance the loss $N\sigma_vvf_0$. Multiplying by $mv/(2N)$ gives
\begin{equation}
\frac{(eE/N)^2}{3\sigma_m}\frac{d}{d\varepsilon}(\varepsilon f_0')=\varepsilon\sigma_vf_0 .
\end{equation}

\textbf{Lecturer:} Scale the energy:
\begin{equation}
x=\kappa\varepsilon,\qquad \kappa=\frac{\sqrt{3\sigma_m\sigma_v}}{eE/N},\qquad b=\kappa\varepsilon_c .
\label{scale}
\end{equation}
The equation becomes $(xf_0')'=xf_0$, with the prime now meaning $d/dx$. Its decaying solution is the modified Bessel function $K_0(x)$.

\textbf{Student:} Below the cut I still have a logarithm, but now with an added constant. What joins the pieces?

\textbf{Lecturer:} No electrons are injected at $\varepsilon_c$, so the current is continuous. A finite current also requires continuous $f_0$. Use $K_0'=-K_1$ and divide by $K_1(b)$:
\begin{equation}
f_0\propto
\begin{cases}
r+b\ln(b/x), & x<b,\\
K_0(x)/K_1(b), & x>b,
\end{cases}
\qquad r=\frac{K_0(b)}{K_1(b)} .
\label{soft}
\end{equation}

\textbf{Student:} Let me check the bookkeeping. The current below the cut is $-xf_0'=b$. The total loss above it is $\int_b^\infty xf_0\,dx$, which is also $b$, because $(xK_1)'=-xK_0$. Every lost electron is accounted for.

\textbf{Lecturer:} Check the energy too. Multiply $(xf_0')'=xf_0$ by $x$ and integrate above the cut by parts. The boundary term is $b^2$, the same as the heating integral below the cut, so
\begin{equation}
-\int_0^\infty xf_0'\,dx=\int_b^\infty x^2f_0\,dx .
\end{equation}
The left side is the power taken from the field, and the right side is the power given to vibration, in the same scaled units.

\textbf{Student:} Now the ratio. The numerator is $\int xf_0\,dx=b^2r/2+b^3/4+b$. The denominator is $\int f_0\,dx$. Restoring the energy scale,
\begin{equation}
\frac{eD}{\mu}=\frac{\varepsilon_c}{b}\,
\frac{b^2r/2+b^3/4+b}{b^2+br+q},\qquad
q=\int_b^\infty\frac{K_0(x)}{K_1(b)}\,dx .
\label{final}
\end{equation}
Does it return the hard cut?

\textbf{Lecturer:} It does for $b\to\infty$. Since $K_0<K_1$, both $r$ and $q$ stay below 1. The terms $b^3/4$ and $b^2$ then dominate, and $eD/\mu\to\varepsilon_c/4$. In the opposite limit, $b\to0$, the distribution is $K_0(x)$ throughout, and
\begin{equation}
\frac{eD}{\mu}\to\frac{2}{\pi\kappa},\qquad
\frac{eD}{\mu\langle\varepsilon\rangle}\to\frac{\Gamma(3/4)^2}{\pi\,\Gamma(5/4)^2}.
\end{equation}

\textbf{Student:} That last number is 0.582, the square of the Druyvesteyn factor. So it lies below two thirds, while the hard cut lies above?

\textbf{Lecturer:} Yes. In this model, the value of $b$ decides on which side of two thirds you land.

\section*{Problem 6: Nitrogen at 10 to 50 Td}

\textbf{Lecturer:} Apply this to a model of an N$_2$ process plasma. The reduced field $E/N$ runs from 10 to 50 Td, where 1 Td is 0.1 V\,\AA$^2$. The assumed parameters are $\sigma_m=10$ \AA$^2$, $\sigma_v=1$ \AA$^2$ and $\varepsilon_c=2$ eV. All premises of Problem 5 apply. Find $eD/\mu$ and compare it with $\tfrac23\langle\varepsilon\rangle$.

\subsection*{Solution 6}

\textbf{Student:} Equation \eqref{scale} gives $b$, and \eqref{final} gives the characteristic energy. For the mean I integrate \eqref{soft}:
\begin{equation}
\langle\varepsilon\rangle=\frac{\varepsilon_c}{b}\,
\frac{b^{5/2}\left(\frac{2r}{5}+\frac{4b}{25}\right)+\int_b^\infty x^{3/2}\frac{K_0(x)}{K_1(b)}dx}
{b^{3/2}\left(\frac{2r}{3}+\frac{4b}{9}\right)+\int_b^\infty x^{1/2}\frac{K_0(x)}{K_1(b)}dx}.
\end{equation}

\textbf{Lecturer:} Evaluate the remaining integrals numerically:

\begin{center}
\begin{tabular}{ccccc}
$E/N$ (Td) & $b$ & $eD/\mu$ (eV) & $\langle\varepsilon\rangle$ (eV) & $eD/(\mu\langle\varepsilon\rangle)$\\
\hline
10 & 11.0 & 0.552 & 0.798 & 0.692\\
30 & 3.65 & 0.685 & 1.02 & 0.674\\
50 & 2.19 & 0.848 & 1.30 & 0.653
\end{tabular}
\end{center}

\textbf{Student:} At the lowest field the hard cut would give 0.500 eV. The soft cut gives more.

\textbf{Lecturer:} And the value rises through the table as electrons penetrate further beyond $\varepsilon_c$. What about your two-thirds shortcut?

\textbf{Student:} At 10 Td it is low by 3.6 percent. At 50 Td it is high by 2.1 percent. If it's that close, why not keep it?

\textbf{Lecturer:} Within this model you may, if those errors suit you. But don't infer a Maxwellian from the agreement. The ratio varies continuously with $b$ and passes from above two thirds to below it, so it equals two thirds at some field in between. There the distribution is still \eqref{soft}, a logarithm joined to a Bessel function.

\textbf{Student:} And the Druyvesteyn factor? The cross section is constant here too.

\textbf{Lecturer:} The factor also assumes the Druyvesteyn shape. At 50 Td, $0.763\,\langle\varepsilon\rangle$ would exceed the model's $eD/\mu$ by 16.8 percent.

\textbf{Student:} Suppose my assumed $\sigma_v$ is wrong by a factor of four. Do I repeat everything?

\textbf{Lecturer:} No. At fixed $\varepsilon_c$ the result depends on the field and the cross sections through $b$, which scales as $\sqrt{\sigma_m\sigma_v}/(E/N)$. Four times the $\sigma_v$ at twice the $E/N$ leaves $b$ unchanged, and with it both $eD/\mu$ and $\langle\varepsilon\rangle$.